# Shooting the Homann equation for wall shear under a rinse jet: a numerical check

```python
"""
Homann flow: a liquid with far radial velocity a*r meets a flat wall.
Result under test: f''' + 2 f f'' + 1 - f'^2 = 0, f(0)=f'(0)=0, f'(inf)=1
has wall curvature s = f''(0) = 1.312, and the radial wall shear stress is
tau = s * rho * sqrt(nu) * a**1.5 * r.
Symbols: a strain rate, nu kinematic viscosity, mu = rho*nu, r radius,
z height, eta = z*sqrt(a/nu), u = a*r*f', w = -2*sqrt(a*nu)*f.
Swirl of a spinning wall: v = Omega*r*G(eta), spin ratio = Omega/a.
Outer-flow correction: scaled outer speed r - e*r^3, u = r*f' + e*r^3*g'.
"""
import numpy as np
import sympy as sp
from scipy.constants import g as gravity
from scipy.integrate import solve_ivp, solve_bvp, simpson
from scipy.optimize import brentq


# Right-hand sides shared by the symbolic and the numerical tests
def f_third(f, f1, f2, swirl_squared=0):
    return f1**2 - 1 - 2*f*f2 - swirl_squared


def swirl_second(f, f1, G, G1):
    return 2*f1*G - 2*f*G1


def g_third(f, f1, f2, g, g1, g2):
    return 4 + 4*f1*g1 - 4*g*f2 - 2*f*g2


# Symbolic substitution into the full Navier-Stokes equations
a, nu, r, Om = sp.symbols("a nu r Omega", positive=True)
eta, e = sp.symbols("eta e")
F = sp.Function("f")(eta)
G = sp.Function("G")(eta)
H = sp.Function("g")(eta)
F1, F2, F3 = [F.diff(eta, k) for k in (1, 2, 3)]


def dz(q):
    return sp.diff(q, eta)*sp.sqrt(a/nu)


u = a*r*F1
w = -2*sp.sqrt(a*nu)*F
v = Om*r*G
p_over_rho = -a**2*r**2/2 - w**2/2 + nu*dz(w)
continuity = sp.diff(r*u, r)/r + dz(w)
radial = (u*sp.diff(u, r) + w*dz(u) - v**2/r + sp.diff(p_over_rho, r)
          - nu*(sp.diff(u, r, 2) + sp.diff(u, r)/r - u/r**2 + dz(dz(u))))
azimuthal = (u*sp.diff(v, r) + w*dz(v) + u*v/r
             - nu*(sp.diff(v, r, 2) + sp.diff(v, r)/r - v/r**2 + dz(dz(v))))
axial = w*dz(w) + dz(p_over_rho) - nu*dz(dz(w))
radial = radial.subs(F3, f_third(F, F1, F2, (Om/a)**2*G**2))
azimuthal = azimuthal.subs(G.diff(eta, 2),
                           swirl_second(F, F1, G, G.diff(eta)))
for residual in (continuity, radial, azimuthal, axial):
    assert sp.simplify(sp.expand(residual)) == 0

# First correction for an outer speed that is not linear in r
us = r*F1 + e*r**3*H.diff(eta)
ws = -2*F - 4*e*r**2*H
ue = r - e*r**3
assert sp.simplify(sp.diff(r*us, r)/r + sp.diff(ws, eta)) == 0
layer = (us*sp.diff(us, r) + ws*sp.diff(us, eta)
         - ue*sp.diff(ue, r) - sp.diff(us, eta, 2))
first_order = sp.diff(sp.expand(layer), e).subs(e, 0)
first_order = first_order.subs(
    H.diff(eta, 3),
    g_third(F, F1, F2, H, H.diff(eta), H.diff(eta, 2)))
assert sp.simplify(sp.expand(first_order)) == 0

# Shooting, stage one: classify trial curvatures and bisect
OPTS = dict(method="DOP853", rtol=1e-11, atol=1e-13)


def flow(x, y):
    return [y[1], y[2], f_third(y[0], y[1], y[2])]


def overshoot(x, y):
    return y[1] - 1


def turnover(x, y):
    return y[2]


overshoot.terminal = True
overshoot.direction = 1
turnover.terminal = True
turnover.direction = -1


def classify(s):
    sol = solve_ivp(flow, (0, 20), [0, 0, s],
                    events=(overshoot, turnover), **OPTS)
    assert sol.status == 1
    kind = 1 if len(sol.t_events[0]) else -1
    return kind, sol.y[:, -1]


low, high = 1.0, 2.0
assert classify(low)[0] == -1 and classify(high)[0] == 1
bisections = 0
while high - low > 0.005:
    middle = (low + high)/2
    if classify(middle)[0] == 1:
        high = middle
    else:
        low = middle
    bisections += 1
start = (low + high)/2


# Shooting, stage two: Newton with the sensitivity to the curvature
def flow_and_sensitivity(x, y):
    f, f1, f2, h, h1, h2 = y
    return [f1, f2, f_third(f, f1, f2),
            h1, h2, -2*(h*f2 + f*h2) + 2*f1*h1]


def shoot(s, L):
    sol = solve_ivp(flow_and_sensitivity, (0, L),
                    [0, 0, s, 0, 0, 1], **OPTS)
    assert sol.success
    return sol.y[1, -1] - 1, sol.y[4, -1]


def newton(s, L):
    history = [s]
    for _ in range(12):
        miss, slope = shoot(s, L)
        change = -miss/slope
        s += change
        history.append(s)
        if abs(change) < 1e-10:
            return s, history
    raise AssertionError("Newton iteration did not converge")


L_MAX = 6.0
curvature, history = newton(start, L_MAX)
cutoff = {L: newton(start, L)[0] for L in (2.0, 3.0, 4.0, 5.0)}
assert round(curvature, 3) == 1.312
assert abs(cutoff[4.0] - curvature) < 1e-5
assert abs(cutoff[5.0] - curvature) < 1e-8
step = 1e-5
difference = (shoot(curvature + step, 4)[0]
              - shoot(curvature - step, 4)[0])/(2*step)
assert abs(difference/shoot(curvature, 4)[1] - 1) < 1e-5

# Ordering of trials: one change of class and a growing gap
for s in np.linspace(0.2, 3.0, 15):
    kind, end = classify(s)
    assert kind == (1 if s > curvature else -1)
    if kind == 1:
        assert end[2] > s - curvature
    else:
        assert end[1] < 1
over_end = classify(1.4)[1]
under_end = classify(1.2)[1]

# Thicknesses, integral identity, near-wall series, far sensitivity
profile = solve_ivp(flow, (0, L_MAX), [0, 0, curvature],
                    dense_output=True, **OPTS).sol
x = np.linspace(0, L_MAX, 2001)
f1 = profile(x)[1]
displacement = simpson(1 - f1, x=x)
momentum = simpson(f1*(1 - f1), x=x)
identity = displacement + 3*momentum
assert abs(identity - curvature) < 1e-7
eta99 = brentq(lambda q: profile(q)[1] - 0.99, 0.5, 4)
q = 0.3
series = curvature*q - q**2/2 + curvature*q**5/60
assert abs(profile(q)[1] - series) < 1e-5
growth = shoot(curvature, 6)[1]/shoot(curvature, 5)[1]
growth_law = (6 - displacement)/(5 - displacement)
assert abs(growth/growth_law - 1) < 1e-4

# Collocation: independent curvature, wall spin and outer-flow correction
mesh = np.linspace(0, 7, 141)
k = 1.5
decay = np.exp(-k*mesh)
guess_f = [mesh - (1 - decay)/k, 1 - decay, k*decay]


def spinning(ratio):
    def rhs(x, y):
        return np.vstack([y[1], y[2],
                          f_third(y[0], y[1], y[2], ratio**2*y[3]**2),
                          y[4], swirl_second(y[0], y[1], y[3], y[4])])

    def ends(p, q):
        return np.array([p[0], p[1], q[1] - 1, p[3] - 1, q[3]])

    guess = np.vstack(guess_f + [decay, -k*decay])
    sol = solve_bvp(rhs, ends, mesh, guess, tol=1e-8, max_nodes=20000)
    assert sol.success
    return sol.y[2, 0], sol.y[4, 0]


def correction_rhs(x, y):
    return np.vstack([y[1], y[2], f_third(y[0], y[1], y[2]),
                      y[4], y[5], g_third(*y)])


def correction_ends(p, q):
    return np.array([p[0], p[1], q[1] - 1, p[3], p[4], q[4] + 1])


collocation = spinning(0.0)[0]
assert abs(collocation - curvature) < 1e-6
sol = solve_bvp(correction_rhs, correction_ends, mesh,
                np.vstack(guess_f + [-part for part in guess_f]),
                tol=1e-8, max_nodes=20000)
assert sol.success and abs(sol.y[2, 0] - curvature) < 1e-6
correction_curvature = sol.y[5, 0]

# Worked example in SI units: room-temperature water on a wafer
diameter, speed, coefficient = 4e-3, 1.5, 0.9
rho, mu = 1000.0, 0.90e-3
visc = mu/rho
strain = coefficient*speed/diameter
length = np.sqrt(visc/strain)


def shear(radius, a_value=strain, nu_value=visc):
    return curvature*rho*np.sqrt(nu_value)*a_value**1.5*radius


# Time-dependent momentum equation for A = u/r, without similarity scaling
def march(a_value, nu_value, height, cells=160):
    h = height/cells
    dt = 0.4*h*h/nu_value
    steps = int(10/a_value/dt)
    A = np.full(cells + 1, a_value)
    A[0] = 0
    slope = np.empty(steps)
    for n in range(steps):
        w_node = -h*np.cumsum(A[1:] + A[:-1])
        rate = (a_value**2 - A[1:-1]**2
                - w_node[:-1]*(A[2:] - A[:-2])/(2*h)
                + nu_value*(A[2:] - 2*A[1:-1] + A[:-2])/h**2)
        A[1:-1] += dt*rate
        slope[n] = (4*A[1] - A[2])/(2*h)
    outside = np.nonzero(abs(slope/slope[-1] - 1) > 0.01)[0]
    return slope[-1], (outside[-1] + 1)*dt


r_ref = 1e-3
slope0, settling = march(strain, visc, 6*length)
slope_a, _ = march(2*strain, visc, 6*length)
slope_nu, _ = march(strain, visc/2, 6*length)
tau_march = mu*r_ref*slope0
tau_a = mu*r_ref*slope_a
tau_nu = rho*(visc/2)*r_ref*slope_nu
assert abs(tau_march/shear(r_ref) - 1) < 3e-3
assert abs(tau_a/shear(r_ref, 2*strain) - 1) < 3e-3
assert abs(tau_nu/shear(r_ref, strain, visc/2) - 1) < 3e-3
power_a = np.log2(tau_a/tau_march)
power_nu = np.log2(tau_march/tau_nu)
assert abs(power_a - 1.5) < 0.005 and abs(power_nu - 0.5) < 0.005

# Sizes of neglected effects
rpm = 300.0
omega = 2*np.pi*rpm/60
spin_f2, spin_G1 = spinning(omega/strain)
spin_radial = spin_f2/collocation - 1
spin_tangential = abs(omega*spin_G1/(strain*spin_f2))


def saturation(radius):
    # illustrative outer speed a*r/sqrt(1+(a*r/U)^2), first correction;
    # not an error estimate for a uniform free jet, whose outer speed
    # first rises above a*r and so raises the shear
    return (0.5*(strain*radius/speed)**2
            * correction_curvature/curvature)


drop = 0.010
speed_plate = np.sqrt(speed**2 + 2*gravity*drop)
diameter_plate = diameter*np.sqrt(speed/speed_plate)
strain_plate = coefficient*speed_plate/diameter_plate
gravity_shift = shear(r_ref, strain_plate)/shear(r_ref) - 1
surface_tension = 0.072
capillary = surface_tension/(diameter/2)/(0.5*rho*speed**2)
mu_hot = 0.47e-3
hot_factor = shear(r_ref, strain, mu_hot/rho)/shear(r_ref)
tau_low = shear(r_ref, 0.8*speed/diameter)
tau_high = shear(r_ref, 1.0*speed/diameter)
double_factor = shear(r_ref, 2*strain)/shear(r_ref)
fluctuation = 0.05
shear_fluctuation = (shear(r_ref, strain*(1 + fluctuation))
                     - shear(r_ref, strain*(1 - fluctuation))
                     )/(2*shear(r_ref))
height = 50e-9
height_eta = height/length
speed_50 = strain*r_ref*profile(height_eta)[1]
bend = height_eta/(2*curvature)

print(f"bisection steps: {bisections}; bracket {low:.6f} to {high:.6f}")
for number, value in enumerate(history):
    print(f"Newton iterate {number}: s = {value:.10f}")
for L, value in cutoff.items():
    print(f"cutoff L = {L:.0f}: s = {value:.9f}")
print(f"cutoff L = {L_MAX:.0f}: s = {curvature:.9f}")
print(f"collocation: s = {collocation:.8f}")
print(f"trial s=1.4: f'' at f'=1 is {over_end[2]:.4f}")
print(f"trial s=1.2: f' at turnover is {under_end[1]:.4f}")
print(f"displacement thickness delta* = {displacement:.6f}")
print(f"momentum thickness theta = {momentum:.6f}")
print(f"delta* + 3 theta = {identity:.8f}")
print(f"eta where f' = 0.99: {eta99:.4f}")
print(f"sensitivity ratio L=6 to L=5: {growth:.5f}, law {growth_law:.5f}")
print(f"jet diameter {diameter*1e3:.1f} mm, speed {speed:.2f} m/s")
print(f"flow rate {np.pi*diameter**2/4*speed*6e4:.3f} L/min")
print(f"density {rho:.0f} kg/m3, viscosity {mu*1e3:.2f} mPa s")
print(f"strain coefficient c = {coefficient:.2f}, a = {strain:.1f} 1/s")
print(f"jet Reynolds number {speed*diameter/visc:.0f}")
print(f"length sqrt(nu/a) = {length*1e6:.2f} um")
print(f"99 percent layer thickness = {eta99*length*1e6:.1f} um")
for radius in (0.25e-3, 0.5e-3, 1e-3):
    print(f"shear stress at r={radius*1e3:.2f} mm: {shear(radius):.3f} Pa")
print(f"shear at 1 mm in other unit: {10*shear(r_ref):.1f} dyn/cm2")
print(f"time-marched shear at 1 mm: {tau_march:.3f} Pa")
print(f"fitted powers: a^{power_a:.4f}, nu^{power_nu:.4f}")
print(f"start-up time to within 1 percent: {settling*1e3:.2f} ms")
print(f"stagnation pressure: {0.5*rho*speed**2:.0f} Pa")
print(f"wall pressure drop at 1 mm if outer speed is a*r: {0.5*rho*(strain*r_ref)**2:.1f} Pa")
print(f"speed 50 nm above wall, r=1 mm: {speed_50*1e3:.4f} mm/s")
print(f"relative bend of profile at 50 nm: {bend:.2e}")
print(f"shear at 1 mm for c=0.8, 1.0: {tau_low:.2f}, {tau_high:.2f} Pa")
print(f"shear factor if strain rate doubles: {double_factor:.3f}")
print(f"outer-flow correction g''(0) = {correction_curvature:.5f}")
for radius in (1e-3, 2e-3):
    print(f"shear shift for an assumed saturating flow, r={radius*1e3:.0f} mm: "
          f"{100*saturation(radius):.2f} %")
print(f"gravity, {drop*1e3:.0f} mm fall: {100*gravity_shift:+.1f} %")
print(f"surface tension {surface_tension:.3f} N/m; "
      f"capillary/dynamic pressure {100*capillary:.1f} %")
print(f"spin {rpm:.0f} rpm: Omega/a = {omega/strain:.4f}")
print(f"spin shift of radial shear: {100*spin_radial:+.3f} %")
print(f"tangential/radial shear from spin: {spin_tangential:.4f}")
print(f"hot water, {mu_hot*1e3:.2f} mPa s: shear factor {hot_factor:.3f}")
print(f"slow {100*fluctuation:.0f} % speed swing: "
      f"shear swing {100*shear_fluctuation:.2f} %")
print("all assertions hold")
```

Running it gives:

```
bisection steps: 8; bracket 1.308594 to 1.312500
Newton iterate 0: s = 1.3105468750
Newton iterate 1: s = 1.3119372117
Newton iterate 2: s = 1.3119376939
Newton iterate 3: s = 1.3119376939
cutoff L = 2: s = 1.315541340
cutoff L = 3: s = 1.311957987
cutoff L = 4: s = 1.311937716
cutoff L = 5: s = 1.311937694
cutoff L = 6: s = 1.311937694
collocation: s = 1.31193769
trial s=1.4: f'' at f'=1 is 0.3754
trial s=1.2: f' at turnover is 0.7774
displacement thickness delta* = 0.568902
momentum thickness theta = 0.247679
delta* + 3 theta = 1.31193769
eta where f' = 0.99: 1.9444
sensitivity ratio L=6 to L=5: 1.22568, law 1.22568
jet diameter 4.0 mm, speed 1.50 m/s
flow rate 1.131 L/min
density 1000 kg/m3, viscosity 0.90 mPa s
strain coefficient c = 0.90, a = 337.5 1/s
jet Reynolds number 6667
length sqrt(nu/a) = 51.64 um
99 percent layer thickness = 100.4 um
shear stress at r=0.25 mm: 1.929 Pa
shear stress at r=0.50 mm: 3.858 Pa
shear stress at r=1.00 mm: 7.717 Pa
shear at 1 mm in other unit: 77.2 dyn/cm2
time-marched shear at 1 mm: 7.717 Pa
fitted powers: a^1.5001, nu^0.4999
start-up time to within 1 percent: 2.61 ms
stagnation pressure: 1125 Pa
wall pressure drop at 1 mm if outer speed is a*r: 57.0 Pa
speed 50 nm above wall, r=1 mm: 0.4286 mm/s
relative bend of profile at 50 nm: 3.69e-04
shear at 1 mm for c=0.8, 1.0: 6.47, 9.04 Pa
shear factor if strain rate doubles: 2.828
outer-flow correction g''(0) = -2.96276
shear shift for an assumed saturating flow, r=1 mm: -5.72 %
shear shift for an assumed saturating flow, r=2 mm: -22.87 %
gravity, 10 mm fall: +9.9 %
surface tension 0.072 N/m; capillary/dynamic pressure 3.2 %
spin 300 rpm: Omega/a = 0.0931
spin shift of radial shear: +0.178 %
tangential/radial shear from spin: 0.0761
hot water, 0.47 mPa s: shear factor 0.723
slow 5 % speed swing: shear swing 7.50 %
all assertions hold
```
